# Why Larger Critical Nuclei Narrow the Island-Size Distribution at Constant Capture: test program

```python
# Result under test: with a constant capture number and critical size i,
# the island-size distribution has relative variance 1/(2i+3) when the
# mean size is large and the adatom density is far below the coverage,
# and P(size > u*mean) = (1-(i+1)u/(i+2))**(1/(i+1)) in the same limit.
# Symbols: theta coverage, K = capture number * D / F, n adatom density,
# N island density (both per site), c_i Walton constant (n_i = c_i n**i).
# Scaled variables: x = theta/theta_end, y = n/n_ref, N in units of N_ref,
# N_ref = quasi-steady density at theta_end, n_ref = 1/(K N_ref),
# S = theta_end/N_ref, rho = N_ref/n_ref.
# The clock tau is the mean number of atoms captured by one island:
# d(tau) = K n d(theta).
import numpy as np
from scipy.integrate import solve_ivp

ORDERS = (1, 2, 3)


def start_state(i, S, rho, store):
    y0 = 0.1 * np.sqrt(rho)
    clusters = y0**i / ((i + 2) * S)
    x0 = (y0 + store * i * rho * clusters) / (rho * S)
    return x0, np.log(y0)


def core_rates(i, S, rho, log_y, N, store):
    """Rates of x, log(y), N per unit tau; the last equals nucleation."""
    y = np.exp(log_y)
    birth = y**i / ((i + 2) * S)
    inertia = 1.0 + store * i**2 * rho * birth / y
    dlog = rho * (1 / y - (i + 1) * birth - N) / (y * inertia)
    return 1 / (S * y), dlog, birth


def moment_run(i, S, rho, store=0):
    """Integrate densities, size moments and passive test islands.

    Passive islands nucleate as n**(j+1) and capture atoms at the
    common rate, but do not influence the adatom density.
    """
    def rhs(tau, v):
        dx, dlog, birth = core_rates(i, S, rho, v[1], v[2], store)
        out = [dx, dlog, birth,
               (i + 1) * birth + v[2],
               (i + 1)**2 * birth + 2 * v[3] + v[2]]
        y = np.exp(v[1])
        for k, j in enumerate(ORDERS):
            g0, g1 = v[5 + 3 * k], v[6 + 3 * k]
            out += [y**j, g0, 2 * g1]
        return out

    def half(tau, v):
        return v[0] - 0.5

    def end(tau, v):
        return v[0] - 1.0
    end.terminal = True
    x0, log_y0 = start_state(i, S, rho, store)
    v0 = np.zeros(14)
    v0[:2] = x0, log_y0
    sol = solve_ivp(rhs, (0, 4 * S + 100), v0, method="BDF",
                    rtol=1e-8, atol=1e-10, events=(half, end))
    assert sol.status == 1, "final coverage was not reached"
    vh, ve = sol.y_events[0][0], sol.y_events[1][0]
    passive = []
    for k in range(3):
        g0, g1, g2 = ve[5 + 3 * k: 8 + 3 * k]
        passive.append(g2 * g0 / g1**2 - 1)
    return {
        "tau": sol.t_events[1][0], "N": ve[2], "y": np.exp(ve[1]),
        "mean": ve[3] / ve[2],
        "relvar": ve[4] * ve[2] / ve[3]**2 - 1,
        "late": 1 - vh[2] / ve[2],
        "fall": (vh[1] - ve[1]) / np.log(2),
        "passive": passive}


def chain_run(i, S, rho, tau_end):
    """Integrate the rate equation of every island size separately."""
    sizes = np.arange(i + 1, i + 1 + int(2.3 * S))

    def rhs(tau, v):
        out = np.empty_like(v)
        out[:3] = core_rates(i, S, rho, v[1], v[2], 0)
        out[3] = out[2] - v[3]
        out[4:] = v[3:-1] - v[4:]
        return out

    v0 = np.zeros(3 + len(sizes))
    v0[:2] = start_state(i, S, rho, 0)
    sol = solve_ivp(rhs, (0, tau_end), v0, method="LSODA",
                    t_eval=[tau_end], rtol=1e-7, atol=1e-10,
                    lband=2, uband=1)
    assert sol.success
    v = sol.y[:, -1]
    return v[0], np.exp(v[1]), sizes, v[3:]


# Worked example: equal quasi-steady island density for all i
theta_end = 0.1
K = 1e10
N_ref = (3 * theta_end / K)**(1 / 3)
n_ref = 1 / (K * N_ref)
S = theta_end / N_ref
rho = N_ref / n_ref
print(f"coverage: {theta_end:.2f} ML; K = sigma D/F: {K:.1e}")
print(f"quasi-steady island density: {N_ref:.3e} per site")
print(f"quasi-steady adatom density: {n_ref:.3e} per site")
print(f"nominal mean island size: {S:.1f} atoms")

example_variances = []
example_passive = []
for i in ORDERS:
    m = moment_run(i, S, rho)
    x, y, sizes, p = chain_run(i, S, rho, m["tau"])
    total = p.sum()
    mean = (sizes * p).sum() / total
    relvar = (sizes**2 * p).sum() / total / mean**2 - 1
    above = p[sizes > mean].sum() / total
    above_half = p[sizes > 0.5 * mean].sum() / total
    peak = sizes[np.argmax(p)] / mean
    law = 1 / (2 * i + 3)
    cutoff = (i + 2) / (i + 1)
    above_law = (1 - 1 / cutoff)**(1 / (i + 1))
    half_law = (1 - 0.5 / cutoff)**(1 / (i + 1))
    late_law = 1 - 2**(-1 / (i + 2))
    # atom conservation and agreement of the two integrations
    assert abs(x - 1) < 1e-4
    assert abs(((sizes * p).sum() + y / rho) / (x * S) - 1) < 1e-4
    assert abs(relvar - m["relvar"]) < 2e-4
    # asymptotic laws; tolerances allow for finite-size corrections
    assert abs(relvar - law) < 0.01
    assert abs(above - above_law) < 0.02
    assert abs(above_half - half_law) < 0.02
    assert abs(peak - cutoff) < 0.1
    assert abs(m["late"] - late_law) < 0.01
    c_i = N_ref**(i + 2) * K**i / ((i + 2) * theta_end)
    held = i * m["y"]**i / ((i + 2) * S**2)
    print(f"i={i}: Walton constant c_i = {c_i:.3e}")
    print(f"  island density {total * N_ref:.3e} per site,"
          f" adatom density {y * n_ref:.3e} per site")
    print(f"  mean size {mean:.1f} atoms; free-adatom share"
          f" {y / (rho * S):.2e}")
    if i > 1:
        print(f"  share of atoms in critical clusters {held:.2e}")
    print(f"  relative variance {relvar:.4f}, law {law:.4f};"
          f" relative std {np.sqrt(relvar):.3f}, law {np.sqrt(law):.3f}")
    print(f"  born in second half {m['late']:.4f}, law {late_law:.4f}")
    print(f"  fraction above mean {above:.4f}, law {above_law:.4f}")
    print(f"  fraction above half mean {above_half:.4f},"
          f" law {half_law:.4f}")
    print(f"  peak at u = {peak:.3f}, ideal cutoff {cutoff:.3f}")
    example_variances.append(relvar)
    example_passive.append(m["passive"])
assert example_variances[0] > example_variances[1] > example_variances[2]

# Storage of atoms in critical dimers (i = 2) must barely alter the width;
# this tests storage only, with the Walton relation still imposed
with_store = moment_run(2, S, rho, store=1)["relvar"]
assert abs(with_store - example_variances[1]) < 0.005
print(f"i=2 relative variance with dimer storage: {with_store:.4f}")

# Limit of very large islands, and separation of the two causes
S_big = 1e6
print(f"limit runs: nominal mean size {S_big:.0e} atoms")
table = []
for h in ORDERS:
    m = moment_run(h, S_big, 3 * S_big)
    assert abs(m["relvar"] - 1 / (2 * h + 3)) < 2e-4
    assert abs(m["fall"] - 1 / (h + 2)) < 1e-3
    assert abs(m["late"] - (1 - 2**(-1 / (h + 2)))) < 2e-4
    print(f"i={h}: relative variance {m['relvar']:.5f}; decay exponents:"
          f" adatoms {m['fall']:.4f}, nucleation {(h+1)*m['fall']:.4f}")
    for j, value in zip(ORDERS, m["passive"]):
        a = (h + 1 - j) / (h + 1)
        if a > 0:
            assert abs(value - a / (a + 2)) < 0.005
    table.append(m["passive"])
print("relative variance, density history h, nucleation order j+1:")
for h, row in zip(ORDERS, table):
    print(f"  h={h}: " + ", ".join(
        f"j={j} {value:.4f}" for j, value in zip(ORDERS, row)))

# Steeper law alone narrows; slower density decay alone broadens
for row in table:
    assert row[0] > row[1] > row[2]
for column in range(3):
    assert table[0][column] < table[1][column] < table[2][column]
# In the marginal case the width keeps shrinking as islands grow
assert table[0][1] < example_passive[0][1]
print(f"marginal case h=1, j=2 at nominal size {S:.0f} atoms:"
      f" {example_passive[0][1]:.4f}")

print("finished without a failed check")
```

Printed output:

```
coverage: 0.10 ML; K = sigma D/F: 1.0e+10
quasi-steady island density: 3.107e-04 per site
quasi-steady adatom density: 3.218e-07 per site
nominal mean island size: 321.8 atoms
i=1: Walton constant c_i = 1.000e+00
  island density 3.095e-04 per site, adatom density 3.225e-07 per site
  mean size 323.1 atoms; free-adatom share 3.22e-06
  relative variance 0.2020, law 0.2000; relative std 0.449, law 0.447
  born in second half 0.2081, law 0.2063
  fraction above mean 0.5735, law 0.5774
  fraction above half mean 0.8164, law 0.8165
  peak at u = 1.448, ideal cutoff 1.500
i=2: Walton constant c_i = 2.330e+06
  island density 3.088e-04 per site, adatom density 3.231e-07 per site
  mean size 323.9 atoms; free-adatom share 3.23e-06
  share of atoms in critical clusters 4.87e-06
  relative variance 0.1463, law 0.1429; relative std 0.382, law 0.378
  born in second half 0.1626, law 0.1591
  fraction above mean 0.6230, law 0.6300
  fraction above half mean 0.8546, law 0.8550
  peak at u = 1.309, ideal cutoff 1.333
i=3: Walton constant c_i = 5.793e+12
  island density 3.082e-04 per site, adatom density 3.237e-07 per site
  mean size 324.5 atoms; free-adatom share 3.24e-06
  share of atoms in critical clusters 5.89e-06
  relative variance 0.1157, law 0.1111; relative std 0.340, law 0.333
  born in second half 0.1345, law 0.1294
  fraction above mean 0.6549, law 0.6687
  fraction above half mean 0.8782, law 0.8801
  peak at u = 1.239, ideal cutoff 1.250
i=2 relative variance with dimer storage: 0.1462
limit runs: nominal mean size 1e+06 atoms
i=1: relative variance 0.20000; decay exponents: adatoms 0.3333, nucleation 0.6667
i=2: relative variance 0.14286; decay exponents: adatoms 0.2500, nucleation 0.7500
i=3: relative variance 0.11111; decay exponents: adatoms 0.2000, nucleation 0.8000
relative variance, density history h, nucleation order j+1:
  h=1: j=1 0.2000, j=2 0.0327, j=3 0.0002
  h=2: j=1 0.2500, j=2 0.1429, j=3 0.0309
  h=3: j=1 0.2727, j=2 0.1997, j=3 0.1111
marginal case h=1, j=2 at nominal size 322 atoms: 0.0688
finished without a failed check
```
